Dear colleague,

A shear that lifts the degeneracy of two partly filled bands lets electrons move from the raised band into the lowered one. This transfer lowers the free energy in proportion to the square of the strain, so it reduces the elastic constant. Below I derive the reduction and the condition under which it destabilises the undistorted crystal, and then apply both to $c_{44}$ of n-type germanium.

## Premises and conventions

1. The strain is homogeneous and is described by one number $e$. The nuclei move slowly enough for the electronic free energy at given $e$ to act as a potential for the strain. All densities refer to the undeformed volume.
2. Without the carriers considered here, the free energy density is $\tfrac12 c_0e^2$ plus a term independent of $e$. If the strain also displaces the sublattices against each other, this displacement follows $e$ in a fixed ratio, and its effects are contained in $c_0$ and in the coupling $g$ defined next.
3. Two bands have the same density of states $N(E)$ at $e=0$, per band and volume, with spin included. The strain shifts them rigidly, one by $+ge$ and the other by $-ge$.
4. The total electron density $n$ in the two bands is fixed. The electrons are independent, and they are in equilibrium at temperature $T$ with one common chemical potential $\mu$.
5. $T>0$ unless a limit is stated, and $N(E)$ is such that the integrals below converge and may be differentiated under the integral sign.

With the Fermi function $f(E)=1/[e^{(E-\mu)/k_BT}+1]$, the electron density in one unshifted band is

$$P(\mu)=\int N(E)\,f(E)\,dE .$$

Since $f$ depends on $E-\mu$ alone, $\partial f/\partial\mu=-\partial f/\partial E$. Hence

$$N_{\rm eff}\equiv P'(\mu)=\int N(E)\left(-\frac{\partial f}{\partial E}\right)dE>0 .$$

This is the density of states averaged over the thermal window around $\mu$.

## The electronic free energy at fixed number

The grand potential density of one unshifted band is

$$w(\mu)=-k_BT\int N(E)\ln\!\left[1+e^{(\mu-E)/k_BT}\right]dE,\qquad w'(\mu)=-P(\mu).$$

Raising a band by $ge$ has the same effect on its occupation as lowering $\mu$ by $ge$. The raised and lowered bands therefore hold

$$n_+=P(\mu-ge),\qquad n_-=P(\mu+ge),\qquad n_++n_-=n .$$

The last equation determines $\mu(e)$. At fixed number the relevant potential is the Helmholtz free energy, obtained from the grand potential by adding $\mu n$:

$$F_{\rm el}(e)=\mu n+w(\mu-ge)+w(\mu+ge).$$

Differentiate it, writing $\mu_e=d\mu/de$:

$$\frac{dF_{\rm el}}{de}=\mu_e n-n_+(\mu_e-g)-n_-(\mu_e+g)
=\mu_e(n-n_+-n_-)+g(n_+-n_-).$$

The first bracket vanishes because the number is fixed, which leaves

$$\frac{dF_{\rm el}}{de}=g\,(n_+-n_-).$$

At $e=0$ the two populations are equal, so there is no linear term: the undistorted crystal is a stationary point.

For the curvature we need $\mu_e$ at $e=0$. Differentiating the number condition gives

$$P'(\mu-ge)(\mu_e-g)+P'(\mu+ge)(\mu_e+g)=0 .$$

At $e=0$ this becomes $2N_{\rm eff}\mu_e=0$, so $\mu_e=0$. The second derivative of the free energy is then

$$\left.\frac{d^2F_{\rm el}}{de^2}\right|_{0}
=g\left[N_{\rm eff}(-g)-N_{\rm eff}(+g)\right]=-2g^2N_{\rm eff}.$$

Adding the curvature $c_0$ of the remaining free energy, we obtain

$$\boxed{\,c_{\rm eff}(T)=c_0-2g^2N_{\rm eff}(T)\,}$$

If

$$2g^2N_{\rm eff}(T)>c_0 ,$$

the undistorted state is a local maximum of the free energy along $e$, and the crystal distorts. If the inequality is reversed, the undistorted state is a local minimum along $e$. This is the band Jahn-Teller criterion for local stability.

## The same result as a balance of populations

Let $\delta n$ electrons per volume move from the raised to the lowered band. The shifts then contribute $-2ge\,\delta n$. Within each band the free energy has first derivative $\mu$ and second derivative $d\mu/dP=1/N_{\rm eff}$ with respect to its electron density. The terms linear in $\mu$ cancel between the bands, and the quadratic terms add up to $\delta n^2/N_{\rm eff}$. To second order,

$$\Delta F_{\rm el}=-2ge\,\delta n+\frac{\delta n^2}{N_{\rm eff}} .$$

The minimum lies at $\delta n=geN_{\rm eff}$ and has the value $-g^2e^2N_{\rm eff}$, whose curvature is again $-2g^2N_{\rm eff}$.

This form has a direct consequence for an ultrasonic measurement. If the strain oscillates too fast for electrons to change bands, and each band keeps its electrons in internal equilibrium, then $\delta n=0$ and the measured constant is $c_0$. The softening belongs to strains slow enough for the populations to follow.

For slow strains it does not matter whether the measurement is isothermal or adiabatic. Let $F(e,T)$ be the total free energy density, with subscripts for derivatives. At constant entropy $-F_T$, the temperature follows the strain as $dT/de=-F_{eT}/F_{TT}$, so the adiabatic constant is $F_{ee}-F_{eT}^2/F_{TT}$. Reversing $e$ exchanges the roles of the two bands and leaves $F$ unchanged. Therefore $F_e=0$ at $e=0$ for every $T$, hence $F_{eT}=0$ there, and the two constants coincide.

A shift common to both bands gives no softening. If both move by $ae$ in addition to $\pm ge$, then $\mu$ moves by $ae$ as well, and $F_{\rm el}$ gains the term $nae$, which has no curvature.

## Dependence on temperature

**Low temperature.** As $T\to0$, $-\partial f/\partial E$ tends to a delta function at the Fermi energy $E_F$. If $N(E)$ is continuous there, $N_{\rm eff}\to N(E_F)$, and the criterion becomes $2g^2N(E_F)>c_0$.

**Non-degenerate carriers.** Suppose $\mu$ lies so far below the band edge that $f=e^{(\mu-E)/k_BT}$ may be used throughout the band. Then $-\partial f/\partial E=f/k_BT$, and since each band holds $n/2$ at $e=0$,

$$N_{\rm eff}=\frac{n}{2k_BT},\qquad c_{\rm eff}=c_0-\frac{ng^2}{k_BT}.$$

At fixed electron number the softening follows $1/T$, whatever the shape of $N(E)$. A one-dimensional band edge, $N(E)=A/\sqrt E$ for $E>0$, shows how this comes about. The integral is

$$N_{\rm eff}=\frac{A\,e^{\mu/k_BT}}{k_BT}\int_0^\infty\frac{e^{-E/k_BT}}{\sqrt E}\,dE
=A\sqrt{\frac{\pi}{k_BT}}\;e^{\mu/k_BT}.$$

At fixed $\mu/k_BT$ this varies as $T^{-1/2}$. At fixed number, however, $n/2=A\sqrt{\pi k_BT}\,e^{\mu/k_BT}$, so the exponential supplies a second factor $T^{-1/2}$. The product is $n/(2k_BT)$, as above.

**A bound at every temperature.** The Fermi function obeys $-\partial f/\partial E=f(1-f)/k_BT<f/k_BT$. Therefore $N_{\rm eff}<n/(2k_BT)$, and the instability criterion can be met at temperature $T$ only if $ng^2>c_0k_BT$.

## The distorted state of non-degenerate carriers

If both bands stay non-degenerate under strain, the finite distortion can be found as well. Write $P(\mu)=Ke^{\mu/k_BT}$, where $K$ depends on $T$ but not on $e$. The number condition is

$$n=2Ke^{\mu/k_BT}\cosh\frac{ge}{k_BT}.$$

In this regime $w=-k_BTP$, so $F_{\rm el}=\mu n-nk_BT$. Inserting $\mu$ from the number condition gives

$$F_{\rm el}(e)-F_{\rm el}(0)=-nk_BT\ln\cosh\frac{ge}{k_BT}.$$

The total free energy is stationary where

$$c_0e=ng\tanh\frac{ge}{k_BT}.$$

With $y=ge/k_BT$ and $r=ng^2/(c_0k_BT)$ this reads $y=r\tanh y$. For $y>0$ we have $\tanh y<y$, so there is no solution with $y>0$ when $r\le1$. When $r>1$, $r\tanh y$ exceeds $y$ just above zero and lies below $y$ at $y=r$, so a solution exists between them. The free energy falls from $y=0$ up to the first such solution, which is therefore lower than the undistorted state. Reversing the sign of $y$ gives the partner distortion.

Under these premises the distortion sets in at $k_BT_c=ng^2/c_0$, precisely where $c_{\rm eff}$ vanishes.

## From two bands to four germanium valleys

For n-type germanium I assume a model conduction band with four equivalent valleys, whose axes have the unit vectors

$$\frac{(1,1,1)}{\sqrt3},\quad\frac{(-1,-1,1)}{\sqrt3},\quad\frac{(1,-1,-1)}{\sqrt3},\quad\frac{(-1,1,-1)}{\sqrt3}.$$

Let $\varepsilon$ be the strain tensor. The edge of the valley with axis $\hat k$ shifts by

$$\delta E=\Xi_d\,{\rm Tr}\,\varepsilon+\Xi_u\,\hat k\cdot\varepsilon\cdot\hat k ,$$

where $\Xi_d$ and $\Xi_u$ are the dilatation and uniaxial deformation potentials.

Take the engineering shear $e=2\varepsilon_{xy}$, with $\varepsilon_{xy}=\varepsilon_{yx}=e/2$ and all other components zero. The elastic energy density is then $\tfrac12c_{44}e^2$. The trace vanishes, and

$$\delta E=\Xi_u\,e\,\hat k_x\hat k_y=\pm\frac{\Xi_u}{3}\,e .$$

The first two valleys take the plus sign and the last two the minus sign. Each pair acts as one band of the derivation, with

$$g=\frac{\Xi_u}{3}.$$

Let each valley be parabolic with principal masses $m_1,m_2,m_3$, and set $m=(m_1m_2m_3)^{1/3}$. The ellipsoid of energy $E$ above the edge contains $(2mE/\hbar^2)^{3/2}/(3\pi^2)$ states per volume, with spin. Differentiating with respect to $E$ and doubling for the pair gives

$$N(E)=\frac{1}{\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt E .$$

Define $\eta=\mu/k_BT$, with $\mu$ measured from the edge, and the normalised Fermi integrals

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{e^{x-\eta}+1}\quad(j>-1),\qquad F_{1/2}'=F_{-1/2}.$$

The four valleys together hold

$$n=4N_vF_{1/2}(\eta),\qquad N_v=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

One pair holds $P=2N_vF_{1/2}(\eta)$. Its derivative with respect to $\mu$ is

$$N_{\rm eff}=\frac{2N_v}{k_BT}F_{-1/2}(\eta)=\frac{n}{2k_BT}\,\frac{F_{-1/2}(\eta)}{F_{1/2}(\eta)} .$$

Inserting this and $g=\Xi_u/3$ into the boxed result, we find

$$c_{44}(T)=c_0-\frac{n\,\Xi_u^2}{9k_BT}\,\frac{F_{-1/2}(\eta)}{F_{1/2}(\eta)} .$$

For $T\to0$, integrating $N(E)$ up to $E_F$ gives $n/2=\tfrac23N(E_F)E_F$, so $N(E_F)=3n/(4E_F)$. The limit is

$$c_{44}(0)=c_0-\frac{n\,\Xi_u^2}{6E_F},\qquad E_F=\frac{\hbar^2}{2m}\left(\frac{3\pi^2n}{4}\right)^{2/3}.$$

## Numerical illustration

Take an electron density of 10¹⁹ cm⁻³ at 300 K, with all these electrons in the four valleys. For $c_0$ I use the compiled germanium value $c_{44}$ = 67 GPa (Råsander 2015, temperature not stated), and I assume that it describes the crystal without carriers at both temperatures considered. The model further has an assumed deformation potential $\Xi_u$ = 16 eV and an assumed valley mass $m$ = 0.2 electron masses. The softening is therefore a result of this model.

The number condition gives $\eta$ = 0.496, and the ratio $F_{-1/2}/F_{1/2}$ is 0.724. The steps to the elastic constant are:

| Quantity at 300 K | Value |
|---|---|
| coupling $g=\Xi_u/3$ | 5.33 eV |
| $N_{\rm eff}$ per valley pair | 1.40 × 10²⁰ eV⁻¹ cm⁻³ |
| softening $2g^2N_{\rm eff}$ | 1.28 GPa |
| $c_{44}$ with carriers | 65.7 GPa |
| instability ratio $2g^2N_{\rm eff}/c_0$ | 0.0190 |

The non-degenerate formula would give a softening of 1.76 GPa, which is larger, as the bound on $N_{\rm eff}$ requires.

For the same density in the limit $T\to0$, the Fermi energy is 33.6 meV and the softening rises to 2.04 GPa. The instability ratio is then 0.0304.

Both ratios are below one, so at this density the model crystal softens but remains locally stable against the shear, at 300 K and in the limit $T\to0$. Because the softening grows as $\Xi_u^2$, reaching $c_{44}=0$ at 300 K with the other inputs unchanged would take a deformation potential of 116 eV.